# Second-order spin-orbit mixing and the fine structure of d² ³F: a numerical check

```python
"""Second-order spin-orbit mixing in the 3F term of a d^2 configuration.

Result under test: with V = zeta * sum_i l_i.s_i and gaps D = E(1D)-E(3F),
G = E(1G)-E(3F), the second-order operator inside 3F is
    c0 + c1 L.S + c2 (L.S)^2,
    c0 = -zeta^2 [1/(7G) - 12/(35D)],  c1 = -zeta^2 [5/(28G) - 8/(35D)],
    c2 = -zeta^2 [1/(28G) + 4/(35D)].
V joins terms only if L,1,L' and S,1,S' each satisfy the triangle rule.
All operators are built as matrices over Slater determinants of d orbitals.
Energies are in millihartree (mEh); angular momenta are in units of hbar.
"""
from bisect import bisect_left
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants

# One-electron matrices, spin-orbital order: m = 2..-2, spin up then down
m_values = np.arange(2, -3, -1)
lz = np.diag(m_values.astype(float))
l_plus = np.diag([np.sqrt(6.0 - m * (m + 1)) for m in m_values[1:]], 1)
sz = np.diag([0.5, -0.5])
s_plus = np.array([[0.0, 1.0], [0.0, 0.0]])
l_dot_s = np.kron(lz, sz) + 0.5 * (np.kron(l_plus, s_plus.T)
                                   + np.kron(l_plus.T, s_plus))


def one_body(h, n):
    """Matrix of sum_i h(i) over all n-electron determinants."""
    dets = list(combinations(range(10), n))
    index = {det: k for k, det in enumerate(dets)}
    matrix = np.zeros((len(dets), len(dets)))
    for col, det in enumerate(dets):
        for p, j in enumerate(det):
            rest = det[:p] + det[p + 1:]
            for i in np.nonzero(h[:, j])[0]:
                i = int(i)
                if i in rest:
                    continue
                q = bisect_left(rest, i)
                new = rest[:q] + (i,) + rest[q:]
                matrix[index[new], col] += (-1) ** (p + q) * h[i, j]
    return matrix


def square(z, plus):
    """Squared angular momentum from its z and raising components."""
    return plus.T @ plus + z @ z + z


def projector(operator, value):
    w, v = np.linalg.eigh(operator)
    chosen = v[:, np.abs(w - value) < 1e-6]
    return chosen @ chosen.T


def build(n):
    Lz, Lp = one_body(np.kron(lz, np.eye(2)), n), one_body(
        np.kron(l_plus, np.eye(2)), n)
    Sz, Sp = one_body(np.kron(np.eye(5), sz), n), one_body(
        np.kron(np.eye(5), s_plus), n)
    L2, S2 = square(Lz, Lp), square(Sz, Sp)
    J2 = square(Lz + Sz, Lp + Sp)
    return one_body(l_dot_s, n), L2, S2, J2, (Lz, Lp, Sz, Sp)


def term_projector(L2, S2, L, S):
    return projector(L2, L * (L + 1)) @ projector(S2, S * (S + 1))


def triangle_allowed(a, b):
    return abs(a - b) <= 1 <= a + b


# ---------------- d^2: selection rules and couplings ----------------
V, L2, S2, J2, (Lz, Lp, Sz, Sp) = build(2)
LS = 0.5 * (J2 - L2 - S2)
labels = {"3F": (3, 1), "1D": (2, 0), "3P": (1, 1), "1G": (4, 0), "1S": (0, 0)}
P = {name: term_projector(L2, S2, *q) for name, q in labels.items()}
PJ = {J: projector(J2, J * (J + 1)) for J in range(5)}
assert np.allclose(sum(P.values()), np.eye(45))
assert np.allclose(V @ J2, J2 @ V)
assert np.allclose(V @ (Lz + Sz), (Lz + Sz) @ V)

joined = set()
for a, b in combinations(labels, 2):
    size = np.linalg.norm(P[a] @ V @ P[b])
    if size > 1e-8:
        joined.add((a, b))
        assert triangle_allowed(labels[a][0], labels[b][0])
        assert triangle_allowed(labels[a][1], labels[b][1])
assert joined == {("3F", "1D"), ("3F", "1G"), ("1D", "3P"), ("3P", "1S")}

# Among triplets V is half of L.S; among singlets it vanishes
triplet, singlet = projector(S2, 2.0), projector(S2, 0.0)
assert np.allclose(triplet @ V @ triplet, 0.5 * triplet @ LS @ triplet)
assert np.allclose(singlet @ V @ singlet, 0.0)


def eigen_in_J(H, J):
    w, v = np.linalg.eigh(J2)
    basis = v[:, np.abs(w - J * (J + 1)) < 1e-6]
    return np.linalg.eigvalsh(basis.T @ H @ basis)


# Pure spin-orbit eigenvalues must be the sums of one-electron jj energies
assert np.allclose(eigen_in_J(V, 4), np.repeat([-0.5, 2.0], 9))
assert np.allclose(eigen_in_J(V, 2), np.repeat([-3.0, -0.5, 2.0], 5))


def coupling_squared(a, b, J):
    return np.trace(P[a] @ PJ[J] @ V @ P[b] @ V) / (2 * J + 1)


k_FG = coupling_squared("3F", "1G", 4)
k_FD = coupling_squared("3F", "1D", 2)
k_PD = coupling_squared("3P", "1D", 2)
assert np.allclose([k_FG, k_FD, k_PD], [1.0, 12 / 5, 21 / 10])

# Rank-2 scalar product written through powers of L.S
Lvec = [(Lp + Lp.T) / 2, (Lp - Lp.T) / 2j, Lz]
Svec = [(Sp + Sp.T) / 2, (Sp - Sp.T) / 2j, Sz]
contraction = np.zeros((45, 45), complex)
for i in range(3):
    for j in range(3):
        QL = (Lvec[i] @ Lvec[j] + Lvec[j] @ Lvec[i]) / 2 - (i == j) * L2 / 3
        QS = (Svec[i] @ Svec[j] + Svec[j] @ Svec[i]) / 2 - (i == j) * S2 / 3
        contraction += QL @ QS
assert np.allclose(contraction, LS @ LS + LS / 2 - L2 @ S2 / 3)

# ---------------- worked example: effective operator ----------------
zeta = 1.0
energy = {"3F": 0.0, "1D": 40.0, "3P": 45.0, "1G": 60.0, "1S": 150.0}
H0 = sum(energy[name] * P[name] for name in labels)
D, G = energy["1D"] - energy["3F"], energy["1G"] - energy["3F"]
c0 = -zeta**2 * (1 / (7 * G) - 12 / (35 * D))
c1 = -zeta**2 * (5 / (28 * G) - 8 / (35 * D))
c2 = -zeta**2 * (1 / (28 * G) + 4 / (35 * D))
F = P["3F"]
second = sum(-zeta**2 * F @ V @ P[x] @ V @ F / (energy[x] - energy["3F"])
             for x in labels if x != "3F")
assert np.allclose(second, F @ (c0 * np.eye(45) + c1 * LS + c2 * LS @ LS) @ F,
                   atol=1e-12)
mean_shift = np.trace(second) / 21
assert np.isclose(mean_shift, c0 + 8 * c2)

X = {J: np.trace(F @ PJ[J] @ LS) / (2 * J + 1) for J in (2, 3, 4)}
first = {J: zeta * np.trace(F @ PJ[J] @ V) / (2 * J + 1) for J in X}
shift = {J: np.trace(second @ PJ[J]) / (2 * J + 1) for J in X}
level2 = {J: first[J] + shift[J] for J in X}
full = {J: eigen_in_J(H0 + zeta * V, J)[0] for J in X}
third = {4: -1.5 * zeta**3 / G**2, 3: 0.0, 2: 4.8 * zeta**3 / D**2}
assert np.isclose(full[3], -zeta / 2)


def interval_defect(E):
    return (E[4] - E[3]) / 4 - (E[3] - E[2]) / 3


assert np.isclose(interval_defect(level2), 7 * c2)
assert abs(interval_defect(first)) < 1e-12

# Odd part in zeta of the full levels isolates the third-order energy
small = 0.1
for J in (2, 4):
    odd = (eigen_in_J(H0 + small * V, J)[0]
           - eigen_in_J(H0 - small * V, J)[0]) / 2 - small * first[J] / zeta
    assert np.isclose(odd, third[J] * (small / zeta)**3, rtol=2e-3, atol=0)

# ---------------- d^3 4F: four levels, still only a quadratic ----------------
V3, L2q, S2q, J2q, _ = build(3)
terms3 = [(L, 1.5) for L in (1, 3)] + [(L, 0.5) for L in range(1, 6)]
P3 = {t: term_projector(L2q, S2q, *t) for t in terms3}
assert np.allclose(sum(P3.values()), np.eye(120))
for a, b in combinations(terms3, 2):
    if not (triangle_allowed(a[0], b[0]) and triangle_allowed(a[1], b[1])):
        assert np.linalg.norm(P3[a] @ V3 @ P3[b]) < 1e-8
quartet = P3[(3, 1.5)]
J_list = (4.5, 3.5, 2.5, 1.5)
x3 = [(J * (J + 1) - 12 - 3.75) / 2 for J in J_list]
squares, cubic = {}, {}
for L in (2, 3, 4):
    squares[L] = [np.trace(quartet @ projector(J2q, J * (J + 1)) @ V3
                           @ P3[(L, 0.5)] @ V3) / (2 * J + 1) for J in J_list]
    cubic[L] = np.polyfit(x3, squares[L], 3)[0]
    assert abs(cubic[L]) < 1e-10
assert squares[4][1] > 1e-3
assert np.isclose(squares[4][0] / squares[4][1], 4.0)

# ---------------- printed results ----------------
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 1e5
print(f"spin-orbit parameter zeta = {zeta:.1f} mEh")
for name in labels:
    print(f"model energy of {name} = {energy[name]:.1f} mEh")
print(f"gaps: D = {D:.1f} mEh, G = {G:.1f} mEh")
print("pairs of different d2 terms joined by V:",
      ", ".join(f"{a}-{b}" for a, b in sorted(joined)))
print(f"squared coupling 3F4-1G4 = {k_FG:.4f} zeta^2")
print(f"squared coupling 3F2-1D2 = {k_FD:.4f} zeta^2")
print(f"squared coupling 3P2-1D2 = {k_PD:.4f} zeta^2")
print(f"c0 = {c0:.6f} mEh")
print(f"c1 = {c1:.6f} mEh")
print(f"c2 = {c2:.6f} mEh = {c2 * to_cm:.4f} cm^-1")
print(f"total L.S coefficient zeta/2 + c1 = {zeta / 2 + c1:.6f} mEh")
print(f"mean shift of 3F = {mean_shift:.6f} mEh")
for J in (4, 3, 2):
    print(f"J={J}: L.S = {X[J]:.1f}, first order = {first[J]:.6f} mEh, "
          f"second-order shift = {shift[J] + 0.0:.6f} mEh")
    print(f"J={J}: level to second order = {level2[J]:.6f} mEh "
          f"= {level2[J] * to_cm:.2f} cm^-1")
    print(f"J={J}: full diagonalization = {full[J]:.6f} mEh "
          f"= {full[J] * to_cm:.2f} cm^-1")
for J in (4, 2):
    print(f"J={J}: full minus second order = {full[J] - level2[J]:.6f} mEh, "
          f"third-order formula = {third[J]:.6f} mEh")
for name, E in (("first order", first), ("second order", level2),
                ("full", full)):
    print(f"{name}: E4-E3 = {E[4] - E[3]:.6f} mEh, "
          f"E3-E2 = {E[3] - E[2]:.6f} mEh, "
          f"ratio = {(E[4] - E[3]) / (E[3] - E[2]):.4f}")
print(f"interval defect, second order = {interval_defect(level2):.6f} mEh")
print(f"interval defect, full = {interval_defect(full):.6f} mEh")
print(f"7 c2 = {7 * c2:.6f} mEh")
print("d3 4F: L.S for J=9/2,7/2,5/2,3/2 =",
      ", ".join(f"{x:.1f}" for x in x3))
print("d3 4F-2G squared couplings, same order =",
      ", ".join(f"{abs(s):.4f}" for s in squares[4]), "zeta^2")
print(f"d3 4F: largest cubic coefficient = "
      f"{max(abs(c) for c in cubic.values()):.1e} zeta^2")
print("all tests passed")
```

Output:

```
spin-orbit parameter zeta = 1.0 mEh
model energy of 3F = 0.0 mEh
model energy of 1D = 40.0 mEh
model energy of 3P = 45.0 mEh
model energy of 1G = 60.0 mEh
model energy of 1S = 150.0 mEh
gaps: D = 40.0 mEh, G = 60.0 mEh
pairs of different d2 terms joined by V: 1D-3P, 3F-1D, 3F-1G, 3P-1S
squared coupling 3F4-1G4 = 1.0000 zeta^2
squared coupling 3F2-1D2 = 2.4000 zeta^2
squared coupling 3P2-1D2 = 2.1000 zeta^2
c0 = 0.006190 mEh
c1 = 0.002738 mEh
c2 = -0.003452 mEh = -0.7577 cm^-1
total L.S coefficient zeta/2 + c1 = 0.502738 mEh
mean shift of 3F = -0.021429 mEh
J=4: L.S = 3.0, first order = 1.500000 mEh, second-order shift = -0.016667 mEh
J=4: level to second order = 1.483333 mEh = 325.55 cm^-1
J=4: full diagonalization = 1.482911 mEh = 325.46 cm^-1
J=3: L.S = -1.0, first order = -0.500000 mEh, second-order shift = 0.000000 mEh
J=3: level to second order = -0.500000 mEh = -109.74 cm^-1
J=3: full diagonalization = -0.500000 mEh = -109.74 cm^-1
J=2: L.S = -4.0, first order = -2.000000 mEh, second-order shift = -0.060000 mEh
J=2: level to second order = -2.060000 mEh = -452.12 cm^-1
J=2: full diagonalization = -2.057125 mEh = -451.49 cm^-1
J=4: full minus second order = -0.000422 mEh, third-order formula = -0.000417 mEh
J=2: full minus second order = 0.002875 mEh, third-order formula = 0.003000 mEh
first order: E4-E3 = 2.000000 mEh, E3-E2 = 1.500000 mEh, ratio = 1.3333
second order: E4-E3 = 1.983333 mEh, E3-E2 = 1.560000 mEh, ratio = 1.2714
full: E4-E3 = 1.982911 mEh, E3-E2 = 1.557125 mEh, ratio = 1.2734
interval defect, second order = -0.024167 mEh
interval defect, full = -0.023314 mEh
7 c2 = -0.024167 mEh
d3 4F: L.S for J=9/2,7/2,5/2,3/2 = 4.5, 0.0, -3.5, -6.0
d3 4F-2G squared couplings, same order = 2.5000, 0.6250, 0.0000, 0.0000 zeta^2
d3 4F: largest cubic coefficient = 9.8e-18 zeta^2
all tests passed
```
